# Why thermal oxidation removes carbon vacancies from 4H-SiC, and how deep

**Question.** A 4H-SiC crystal contains carbon vacancies far below its surface. Thermal oxidation converts a fraction of a micrometre of the surface into oxide, yet it can remove vacancies tens of micrometres down. How does a surface reaction reach so deep, and what sets the depth when it supplies far more carbon interstitials than there are vacancies to fill?

**Answer.**

## What the surface supplies

A vacancy can disappear by moving to the surface or by being filled where it stands. The first route is slow. A defect that makes isotropic hops of length $a$ at a total rate $\Gamma$ has diffusivity $a^2\Gamma/6$. With $\Gamma=\nu\exp(-E_m/k_BT)$, its diffusion length after time $t$ is

$$L_V=a\sqrt{\frac{\nu t}{6}\,e^{-E_m/k_BT}} .$$

Take a hop length of 0.31 nm, an attempt rate of $10^{13}\ \mathrm{s^{-1}}$ and a barrier of 4.0 eV, all chosen as round model values. Ten hours at 1300 °C then give $L_V\approx 30$ nm. The value is sensitive to these choices: a barrier of 3.5 eV with a twelvefold total rate would give about 0.65 µm. On the scale of tens of micrometres the vacancies still stand still.

The second route needs carbon atoms that can travel. Oxidation releases them:

$$\mathrm{SiC}+\tfrac32\,\mathrm{O_2}\;\rightarrow\;\mathrm{SiO_2}+\mathrm{CO}.$$

Most of the carbon leaves as oxides of carbon. The model supposes that a small fraction $f$ enters the crystal as interstitials $\mathrm{C_i}$, which diffuse inward and fill vacancies:

$$\mathrm{C_i}+\mathrm{V_C}\;\rightarrow\;\text{a carbon atom on its own site}.$$

Each silicon atom built into the oxide has released one carbon atom. If $n_{ox}$ is the number of $\mathrm{SiO_2}$ units per volume and $X$ the oxide thickness, the injected dose per area is

$$Q=f\,n_{ox}X .$$

For parabolic oxide growth, $X\propto\sqrt t$, and constant $f$, this becomes $Q=q\sqrt t$. The injected flux is its time derivative, $q/(2\sqrt t)$.

## The equations in the crystal

Let the crystal fill $x>0$, with interstitial density $C(x,t)$ and vacancy density $V(x,t)$. Initially $V=N$ everywhere and $C$ is negligible. The interstitials have a constant effective diffusivity $D$. Electric drift, other traps and clustering of interstitials are left out; the last section returns to clustering, which can be a serious limit.

The capture rate follows from diffusion towards one vacancy, treated as an absorbing sphere of radius $R$. The steady density around it obeys $(r^2c')'=0$, vanishes at $r=R$ and tends to $C$ far away, so $c=C(1-R/r)$. The inward flux density at the sphere is $Dc'(R)=DC/R$. Multiplication by the area $4\pi R^2$ gives the capture rate $kC$ with

$$k=4\pi RD .$$

This holds when $R$ is much smaller than the distance between vacancies. The balance equations are then

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2}-kCV,\qquad
\frac{\partial V}{\partial t}=-kCV .$$

Subtracting the second from the first removes the reaction term. Adding the constant $N$ keeps the integral over depth finite. With the surface flux as the source, it obeys

$$\frac{d}{dt}\int_0^\infty (C+N-V)\,dx=\frac{q}{2\sqrt t}
\quad\Longrightarrow\quad
\int_0^\infty (N-V)\,dx+\int_0^\infty C\,dx=Q .$$

Every injected interstitial has either filled a vacancy or is still stored in the crystal. With no injection and no initial interstitials, the first integral stays zero: in this model, heat without a carbon source removes no vacancies.

## Can heat create the vacancies again?

The reverse reaction creates a vacancy and an interstitial together. It replaces $CV$ in both equations by $CV-K$, where $K$ is the equilibrium product of the two densities. With one interstitial site per carbon site, and without entropy factors, the equilibrium densities are $n_C$ times the Boltzmann factors of the two formation energies. Their product is

$$K=n_C^2\,e^{-E_F/k_BT},$$

where $n_C$ is the carbon site density and $E_F$ the sum of the formation energies. Where $C$ changes slowly compared with the reaction time $1/(kC)$, the vacancy density settles at

$$V\approx\frac{K}{C}.$$

An excess of interstitials therefore also lowers the vacancy density that can survive thermally. For a chosen $E_F=10$ eV, $K=2.1\times10^{13}\ \mathrm{cm^{-6}}$. The surface value of $C$ found below, $5.1\times10^{14}\ \mathrm{cm^{-3}}$, would leave about $0.04\ \mathrm{cm^{-3}}$. Such a number means that thermal regeneration is negligible here; it is not a forecast of purity, since processes outside the model would set the real residue. From here on $K=0$.

## Why there is a front

Consider the region that the interstitials are just reaching, where $V\approx N$. If the boundary of the cleared region moves slowly, the time derivative can be dropped and

$$D\frac{d^2C}{dx^2}=kNC .$$

The decaying solution is $C\propto e^{-x/\lambda}$, with

$$\lambda=\sqrt{\frac{D}{kN}}=\frac{1}{\sqrt{4\pi RN}} .$$

The diffusivity cancels because faster interstitials also meet vacancies sooner. Ahead of the boundary, interstitials survive over a distance of order $\lambda$. Well behind it, the vacancies have been exposed to interstitials for many reaction times and are gone. If $\lambda$ is much smaller than the cleared depth $s(t)$, the reaction zone may be replaced by a sharp front at $x=s$.

"Slowly" can be made definite. In a frame moving with speed $v$, a tail $e^{-p(x-vt)}$ obeys

$$vp=Dp^2-\frac{D}{\lambda^2},$$

which gives $p\approx1/\lambda$ when $v\lambda/D\ll1$.

## The sharp-front problem

Behind the front there are no vacancies, so the interstitials simply diffuse:

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2},\qquad 0<x<s(t).$$

Three boundary conditions complete the problem.

- At the surface, the inward flux is the injected one: $-D\,\partial C/\partial x=q/(2\sqrt t)$ at $x=0$.
- At the front, $C(s,t)=0$, because the density there is of order $\lambda$ times the gradient and vanishes in the sharp limit.
- When the front advances by $ds$, it uses $N\,ds$ interstitials per area, and the arriving flux must deliver them: $N\,ds/dt=-D\,\partial C/\partial x$ at $x=s$.

Both the injected flux and the speed of a front with $s\propto\sqrt t$ vary as $t^{-1/2}$. This suggests

$$C=F(\eta),\qquad \eta=\frac{x}{2\sqrt{Dt}},\qquad s=2\alpha\sqrt{Dt},$$

with a constant $\alpha$. The derivatives are $\partial C/\partial t=-\eta F'/(2t)$ and $D\,\partial^2C/\partial x^2=F''/(4t)$. Equating them gives

$$F''=-2\eta F'
\quad\Longrightarrow\quad
F'=-\frac{2A}{\sqrt\pi}\,e^{-\eta^2},$$

where $A$ is a constant. Integrating from $\eta$ to $\alpha$, with $F(\alpha)=0$, gives

$$C=A\,[\operatorname{erf}\alpha-\operatorname{erf}\eta].$$

The flux at any depth behind the front is

$$-D\frac{\partial C}{\partial x}=-\frac{D}{2\sqrt{Dt}}F'
=A\sqrt{\frac{D}{\pi t}}\;e^{-\eta^2}.$$

At the front, $ds/dt=\alpha\sqrt{D/t}$, so

$$N\alpha\sqrt{\frac Dt}=A\sqrt{\frac{D}{\pi t}}\,e^{-\alpha^2}
\quad\Longrightarrow\quad A=\sqrt\pi\,N\alpha e^{\alpha^2}.$$

At the surface, $\eta=0$ and

$$A\sqrt{\frac{D}{\pi t}}=\frac{q}{2\sqrt t}
\quad\Longrightarrow\quad A=\sqrt\pi\,N\beta,\qquad
\beta=\frac{q}{2N\sqrt D}=\frac{Q}{2N\sqrt{Dt}} .$$

The two expressions for $A$ agree when

$$\alpha e^{\alpha^2}=\beta .$$

The left side rises steadily from zero, so there is one positive solution. Squaring and multiplying by two gives $2\alpha^2e^{2\alpha^2}=2\beta^2$. The principal Lambert function $W$ is defined by $We^W=z$, hence $2\alpha^2=W(2\beta^2)$. Since $s^2=4\alpha^2Dt$,

$$\boxed{\,s(t)=\sqrt{2Dt\,W(2\beta^2)}\,}$$

The surface density is constant in time:

$$C_s=A\operatorname{erf}\alpha=\sqrt\pi\,\beta N\operatorname{erf}\alpha .$$

If $C_s$ is prescribed instead of the dose, the same solution applies, with $\alpha$ fixed by $C_s/N=\sqrt\pi\,\alpha e^{\alpha^2}\operatorname{erf}\alpha$.

## What "excess" means

The fraction of the dose that has filled vacancies is

$$\frac{Ns}{Q}=\frac{2N\alpha\sqrt{Dt}}{2N\beta\sqrt{Dt}}=\frac{\alpha}{\beta}=e^{-\alpha^2}.$$

The stored part can be found separately. Using $\int_0^\alpha(\operatorname{erf}\alpha-\operatorname{erf}\eta)\,d\eta=(1-e^{-\alpha^2})/\sqrt\pi$,

$$\int_0^sC\,dx=2\sqrt{Dt}\,\sqrt\pi\,\beta N\,\frac{1-e^{-\alpha^2}}{\sqrt\pi}=Q\,(1-e^{-\alpha^2}),$$

so the two parts add up to $Q$, as the balance requires.

**Starved injection, $\beta\ll1$.** Here $\alpha\approx\beta$, and $s\approx2\beta\sqrt{Dt}=Q/N$. Nearly every interstitial finds a vacancy, the depth is proportional to the dose, and the diffusivity drops out. As a depth this holds only if $Q/N\gg\lambda$; otherwise the filled vacancies are spread over a zone of width of order $\lambda$ and there is no sharp front.

**Excess injection, $\beta\gg1$.** Taking the logarithm of the equation for $\alpha$ gives $\alpha^2=\ln(\beta/\alpha)$, or

$$s^2=4Dt\,\ln\frac{\beta}{\alpha}.$$

Most of the dose is stored behind the front, which waits for interstitials to arrive and not for more to be injected. To see how weakly the dose then matters, differentiate $\ln\alpha+\alpha^2=\ln\beta$:

$$\frac{d\ln\alpha}{d\ln\beta}=\frac{1}{1+2\alpha^2}.$$

At fixed $D$ and $t$ this is also the exponent with which $s$ responds to the dose. It falls from 1 in the starved limit towards 0 in deep excess. Since $\beta\propto D^{-1/2}$ at fixed dose, the exponent for the diffusivity is

$$\frac{d\ln s}{d\ln D}=\frac12-\frac12\,\frac{1}{1+2\alpha^2}=\frac{\alpha^2}{1+2\alpha^2},$$

which rises from 0 to $1/2$. The growth with time stays $s\propto\sqrt t$ in both regimes, because $\beta$ does not depend on time.

## A model oxidation at 1300 °C

Let oxidation for 10 h grow 0.50 µm of oxide on a layer with $N=10^{13}\ \mathrm{cm^{-3}}$. Choose $D=10^{-10}\ \mathrm{cm^2/s}$, $R=0.50$ nm and $f=10^{-6}$. These are round model parameters, so the depth illustrates the mechanism and does not predict a particular furnace run. It also presumes that interstitials do not bind to each other permanently.

An oxide density of $2.20\ \mathrm{g/cm^3}$ corresponds to $n_{ox}=2.205\times10^{22}\ \mathrm{cm^{-3}}$. The carbon released is

$$n_{ox}X=(2.205\times10^{22})(0.50\times10^{-4})\ \mathrm{cm^{-2}}=1.10\times10^{18}\ \mathrm{cm^{-2}},$$

and the injected dose is $Q=1.10\times10^{12}\ \mathrm{cm^{-2}}$. With $\sqrt{Dt}=18.97$ µm $=1.897\times10^{-3}$ cm,

$$\beta=\frac{1.103\times10^{12}}{2\,(10^{13})(1.897\times10^{-3})}=29.05 .$$

The last digit follows from the unrounded inputs. This is excess injection. The equation $\alpha e^{\alpha^2}=29.05$ gives $\alpha=1.687$, and

$$s=2(1.687)(18.97\ \text{µm})\approx64\ \text{µm}=0.064\ \text{mm}.$$

The cleared region held $Ns=6.4\times10^{10}$ vacancies per $\mathrm{cm^2}$, equal to about $6\times10^{-8}$ of the carbon released. This answers the first part of the question: a thin oxide releases so much carbon that a minute leak into the crystal outnumbers the vacancies in a thick layer.

Of the injected interstitials, $e^{-\alpha^2}\approx5.8\,\%$ have filled vacancies and about 94 % are stored. The dose-limited estimate $Q/N$ would give about 1100 µm, far too deep, because it ignores the time needed for transport. The surface density is $C_s=5.1\times10^{14}\ \mathrm{cm^{-3}}$, about fifty times $N$. With $k=6.28\times10^{-17}\ \mathrm{cm^3/s}$, the reaction time near the surface is $1/(kC_s)\approx31$ s, very short compared with 10 h.

Changing the injected fraction shows the weak dependence on dose:

- $f=10^{-7}$: $\beta=2.9$, $s=39$ µm, 35 % annihilated.
- $f=10^{-6}$: $\beta=29$, $s=64$ µm, 5.8 % annihilated.
- $f=10^{-5}$: $\beta=291$, $s=84$ µm, 0.8 % annihilated.

The first tenfold increase deepens the front by a factor of 1.65, the second by 1.31. At $\alpha=1.687$ the local exponent for the dose is $1/(1+2\alpha^2)=0.15$, while that for the diffusivity is 0.43. In this regime an uncertain $D$ matters more than an equally uncertain $f$.

## How sharp the front is

The decay length is $\lambda=4.0$ µm, or 6 % of $s$. The front speed at the end is $v=\alpha\sqrt{D/t}$, so $v\lambda/D=\alpha\lambda/\sqrt{Dt}=0.35$. The slow-front condition is met only roughly, and the sharp formula needs a check.

Numerical integration of the full equations, with no front imposed, puts the depth where half the vacancies remain at 62.3 µm. That is 2.7 % less than $s$, and the difference is smaller than $\lambda$. Raising the capture rate 25-fold, which shortens $\lambda$ fivefold and changes nothing else, reduces the difference to 0.3 %. The finite reaction zone thus accounts for most of the discrepancy.

The program also requires the fast-capture calculation to reproduce the annihilated fraction within 3 % and the surface density within 2 %. The growth law is tested as well: in the fast-capture calculation the depth at a quarter of the time is 0.498 of its final value, against 0.5 from $\sqrt t$. At the model capture rate the ratio is 0.475, because $\lambda$ is then a larger part of the early depth. A separate starved case with $\beta=0.10$ and the capture rate raised about 1800-fold, so that $\lambda\ll s$, agrees with the depth formula to 0.4 % and with the decay length $\lambda$ to 0.2 %. At the model capture rate the same dose gives $s=3.8$ µm, less than $\lambda$. The half-vacancy depth is then only 2.1 µm, a third of the vacancies survive at the surface, and the sharp formula does not apply. The depth ratios and the tail length are in the numerical output.

## Where the formula stops applying

**The surface moves.** Oxidation consumes 0.23 µm of SiC, 0.4 % of $s$. The receding surface also sweeps up stored interstitials. If the consumed thickness is $h\propto\sqrt t$, it meets them at the rate $C_s\,dh/dt=C_sh/(2t)$, while injection proceeds at $Q/(2t)$. The ratio $C_sh/Q$ is about 1 %, so a fixed surface is adequate here. A much larger $C_s$ for the same dose, as slower diffusion would give, weakens this approximation.

**Growth is not parabolic.** If the oxide grows linearly at constant $f$, or if $f$ changes during parabolic growth, the flux no longer varies as $t^{-1/2}$ and the similarity solution fails. For the model case, linear growth to the same final dose moves the half-vacancy depth from 62 µm to 56 µm. The number balance survives. When little is stored and the front is sharp, it still gives $s\approx Q(t)/N$.

**Other defects compete.** Suppose there are also $N_t$ immobile traps per volume, each of which quickly and permanently holds one interstitial. The flux arriving at the front must then supply $N+N_t$ interstitials per volume cleared, and this sum replaces $N$ in $\beta$. Traps that release their interstitials again act differently: if they exchange rapidly and stay far from saturation, they lower the effective $D$.

**Interstitials meet each other.** Two interstitials approach with relative diffusivity $2D$. If their capture radius is also $R$, one of them near the surface meets another at the rate $8\pi RDC_s=2kC_s$, which means after about 16 s in the model case. The formula therefore requires that such meetings seldom form a bound pair, or that pairs break up quickly and hold only a small part of the interstitials. Lasting pairs slow the front without stopping it. In the model case, if every meeting bound the pair for good, the half-vacancy depth would be about 19 µm after 10 h and 29 µm after 40 h. Even if only one meeting in a hundred did so, the depth after 10 h would fall from 62 µm to about 49 µm. This condition has to be checked for a real crystal before the depth is trusted.

**The stored interstitials remain.** In excess injection they are the larger part of the dose. If the surface neither supplies nor absorbs interstitials during a later anneal, the balance lets them go on filling deeper vacancies. If they cluster or react with dopants instead, they form defects that this model does not describe. A low vacancy density after oxidation is therefore not the same as a low density of all defects.

## Computed values

```
Temperature: 1300 deg C
Thermal energy kT: 0.1356 eV
Oxidation time: 10 h
Oxide thickness: 0.50 um
Initial vacancy density N: 1.00e+13 cm^-3
Interstitial diffusivity D: 1.00e-10 cm^2/s
Capture radius R: 0.50 nm
Injected fraction f: 1.0e-06
Mass density of oxide: 2.20 g/cm^3
Mass density of SiC: 3.21 g/cm^3
SiO2 formula-unit density: 2.205e+22 cm^-3
Carbon site density in SiC: 4.821e+22 cm^-3
Carbon released: 1.103e+18 cm^-2
Injected dose Q: 1.103e+12 cm^-2
Vacancies removed per area N*s: 6.402e+10 cm^-2
N*s / released carbon: 5.81e-08
Vacancy migration barrier (chosen): 4.0 eV
Vacancy attempt rate (chosen): 1.0e+13 s^-1
Vacancy hop length (chosen): 0.31 nm
Vacancy diffusion length: 29.7 nm
Capture coefficient k: 6.283e-17 cm^3/s
Interstitial diffusion length: 18.97 um
Supply parameter beta: 29.05
Front parameter alpha: 1.6871
Sharp-front depth s: 64.02 um = 0.0640 mm
Half-vacancy depth, full equations: 62.27 um
Decay length lambda: 3.99 um
lambda / s: 0.062
Surface interstitial density: 5.062e+14 cm^-3
Annihilated fraction of dose: 0.0581
Dose-limited estimate Q/N: 1102.5 um
SiC consumed: 0.229 um
Consumed thickness / s: 0.0036
Interface-swept flux / injected flux: 0.0105
Frenkel-pair energy (chosen): 10.0 eV
Equilibrium product K: 2.14e+13 cm^-6
Mass-action vacancy residual at surface: 4.22e-02 cm^-3
f=1e-07: beta=2.91, s=38.79 um, annihilated fraction=0.3518
f=1e-06: beta=29.05, s=64.02 um, annihilated fraction=0.0581
f=1e-05: beta=290.54, s=83.82 um, annihilated fraction=0.0076
Fast-capture test depth / formula: 0.9972
Depth ratio at quarter time: 0.4978
Starved test beta: 0.10
Starved test depth / formula: 0.9959
Tail length / lambda in starved test: 1.0018
```
